Appendix. Response of a sodium-like liquid from the two-sided Gibbs–Bogoliubov inequality

A.1 The question

Model liquid sodium as a homogeneous classical fluid of N ions of mass m at number density n and temperature T, with β = 1/(k_B T). The potential energy U is the pair sum of the screened repulsion u(r) = A exp(−κr)/r. Take T = 400 K and the assumed parameters n = 2.5 × 10²² cm⁻³, A = 8 eV nm and κ = 15 nm⁻¹, with A and κ independent of n and T. All numbers below belong to this model.

The fluid is described by a hard-sphere reference whose packing fraction η is chosen variationally. How do η and the free energy respond when one of A, T, κ, n and m is multiplied by ρ = 1.1, the other four being held fixed?

A.2 The inequality

Let H(λ) = H₀ + λV act on a fixed state space, and let Z(λ) = Tr exp[−βH(λ)] be finite and smooth for 0 ≤ λ ≤ 1. Write F(λ) = −β⁻¹ ln Z(λ), and ⟨…⟩_λ for the canonical average. Duhamel's formula for the derivative of an exponential gives

dF/dλ = ⟨V⟩_λ,  d²F/dλ² = −βK(λ),
K(λ) = Σ_jl |δV_jl|² (p_j − p_l)/[β(E_l − E_j)].  (1)

Here E_j are the eigenvalues of H(λ), p_j their Boltzmann probabilities, and δV_jl the matrix elements of δV = V − ⟨V⟩_λ in that eigenbasis. For E_l = E_j the quotient is read as its limit p_j. K is the Kubo–Mori variance. If V commutes with H₀, or if the trace is a classical phase-space integral, K is the ordinary variance ⟨δV²⟩_λ.

Each quotient in (1) is positive, so F(λ) is concave, and its chord slope between λ = 0 and 1 lies between the two end slopes:

F₀ + ⟨V⟩₁ ≤ F₁ ≤ F₀ + ⟨V⟩₀.  (2)

The subscript 1 refers to the full Hamiltonian H₀ + V. Integration by parts gives the gap of the upper bound,

F₀ + ⟨V⟩₀ − F₁ = β ∫₀¹ (1 − λ) K(λ) dλ,  (3)

which is (β/2)K(0) to second order in V. Equation (2) also contains a sign rule. A perturbation that is positive in every configuration raises F, by the left inequality, and one that is negative in every configuration lowers F, by the right inequality.

A.3 The hard-sphere reference

If H₀ describes hard spheres of diameter σ, then V = −∞ wherever spheres overlap. These configurations have nonzero weight in the soft fluid, so the lower bound in (2) becomes −∞. The upper bound survives: discarding the overlaps lowers the configuration integral, and Jensen's inequality on the remainder gives F ≤ F_HS + ⟨U⟩_HS. We use this bound to fix η, and the two-sided form to compare two soft fluids.

Define a = [3/(4πn)]^(1/3), x = r/a, Γ = βA/a and k = κa. Then βu = Γ exp(−kx)/x, and η = πnσ³/6 gives σ = 2aη^(1/3). Let F_ex be the free energy in excess of the ideal gas. The upper bound on βF_ex/N is

f(η) = φ(η) + Γw(η, k),  (4)

where φ is βF_ex/N of the hard spheres. With their pair distribution g and y = r/σ, the energy per ion, 2πn ∫ r²g u dr, gives

w = 6η^(2/3) G(s),  G(s) = ∫₁^∞ y g(y) exp(−sy) dy,  s = κσ = 2kη^(1/3).

As premises we adopt the Carnahan–Starling form of φ and Wertheim's Percus–Yevick form of G:

φ = (4η − 3η²)/(1 − η)²,
G = sL/[12ηL + Q exp(s)],
L = (1 + η/2)s + 1 + 2η,
Q = (1 − η)²s³ + 6η(1 − η)s² + 18η²s − 12η(1 + 2η).

With these forms, the minimum f* of (4) on 1/5 ≤ η ≤ 3/5 is our estimate of βF_ex/N. Primes denote derivatives with respect to η. The minimum lies at η₀, where

Γw′ = −φ′,  φ′ = (4 − 2η)/(1 − η)³ > 0.  (5)

The initial state has a = 0.212 nm, Γ = 1094 and k = 3.18. Solving (5) gives η₀ = 0.445, σ = 0.3239 nm and f* = 18.35, of which Γw = 14.50 is the energy term. The curvature at the minimum is D = f″(η₀) = 179 > 0.

A.4 Predictions by reasoning

Sign of the free-energy change. In units of a, the volume is 4πN/3 at any density. A change of A, T, κ or n therefore alters βu(x) on a fixed configuration space, and the sign rule applies with βV equal to the change of βU.

• Raising A raises Γ, so βF_ex rises.
• Raising T lowers Γ, so βF_ex falls.
• Raising κ raises k and weakens βu at every x, so βF_ex falls.
• Raising n raises Γ ∝ n^(1/3) and lowers k ∝ n^(−1/3). Both strengthen βu, so βF_ex rises.

These four signs follow from (2) without the hard-sphere premises.

Size of the free-energy change. Let f₀ and f₁ be the function (4) before and after the change, with minima at η₀ and η₁. Their difference Δ(η) = f₁(η) − f₀(η) is the hard-sphere average of βV/N. Since f₀(η₁) ≥ f₀(η₀) and f₁(η₀) ≥ f₁(η₁), the change Δf* = f₁(η₁) − f₀(η₀) obeys the variational counterpart of (2):

Δ(η₁) ≤ Δf* ≤ Δ(η₀).  (6)

Expanding f₁ about η₀ gives η₁ − η₀ = −Δ′(η₀)/D to first order in the perturbation and, to second order,

Δ(η₀) − Δf* = Δ′(η₀)²/(2D).  (7)

If Γ changes by a fraction ε, then V = εU, and (5) gives Δ′(η₀) = −εφ′. The gap (7) becomes Cε²/2, with C = φ′²/D. Comparison with (3) identifies C as the variational estimate of the variance of βU per ion.

Packing fraction. Differentiating (5) at the minimum yields

∂η₀/∂ln Γ = φ′/D ≡ χ,  ∂η₀/∂ln k = νχ,  (8)

where ν = ∂ln|w′|/∂ln k at fixed η. Because φ′ and D are positive, χ > 0: stronger repulsion enlarges the reference spheres, and heating shrinks them. Stronger screening shrinks them if ν < 0, that is, if it reduces the energy gained by enlarging the core. By the chain rule, the slopes of η₀ with respect to ln A, ln T, ln κ and ln n are χ, −χ, νχ and (1 − ν)χ/3.

Mass. The mass is absent from (4), so η₀ and F_ex do not change. For the total free energy, V is (1/ρ − 1) times the original kinetic energy. Equipartition gives the two bounds in (2), and the Gaussian momentum integral gives the change between them:

(3/2)(1 − ρ) ≤ βΔF/N = −(3/2) ln ρ ≤ (3/2)(1/ρ − 1).  (9)

Heavier ions thus have the lower free energy. The kinetic energy has variance 3N/(2β²), so the second-order gap from (3) is (3/4)(1/ρ − 1)² in the units of (9).

A.5 Calculation

At the initial state χ = 0.102, ν = −3.79 and C = 1.85. Since ν is negative, screening lowers η₀ and compression raises it. The first table compares the linear prediction, slope times ln ρ, with a new solution of (5).

Raised | Slope | Predicted η₁ − η₀ | Recalculated η₁ − η₀
A | 0.102 | 0.0097 | 0.0097
T | −0.102 | -0.0097 | -0.0097
κ | −0.385 | -0.0367 | -0.0391
n | 0.162 | 0.0155 | 0.0152

Each prediction has the right sign and lies within a tenth of the recalculated shift. The second table gives the three members of (6), the gap Δ(η₀) − Δf*, and its second-order value (7).

Raised | Δ(η₁) | Δf* | Δ(η₀) | Gap | Second-order gap
A | 1.433 | 1.441 | 1.450 | 0.0088 | 0.0092
T | -1.335 | -1.326 | -1.318 | 0.0080 | 0.0076
κ | -6.408 | -6.271 | -6.158 | 0.1132 | 0.0942
n | 3.278 | 3.299 | 3.321 | 0.0223 | 0.0241

The signs are those of the sign rule. Each gap is less than a twentieth of |Δf*|, so the upper bound, evaluated at the old packing fraction, predicts the size of the effect to that accuracy. Of the four changes, screening moves both η₀ and f* the most.

Under compression the packing fraction rises although the spheres shrink, from σ = 0.3239 nm to 0.3173 nm. Under heating βF_ex falls although F_ex itself rises, because stationarity in η gives ∂F_ex/∂T = Nk_B(f* − Γw) = Nk_B φ, with φ = 3.85 > 0.

For the heavier ions, (9) reads -0.1500 ≤ -0.1430 ≤ -0.1364. The upper gap is 0.0066, against 0.0062 from the variance at second order.